**Charging time of a thin-double-layer cell**

The program examines a symmetric dilute electrolyte between blocking electrodes at \(x=\pm L\), stepped to a low voltage \(\pm V\). The expected charging time is \(\tau=\lambda L/[D(1+\delta)]\) for \(\lambda\ll L\) and \(\delta\lambda\ll L\), where \(\lambda\) is the Debye length, \(D\) the ion diffusivity and \(\delta\) the compact-layer thickness divided by \(\lambda\). It discretizes the Poisson–Nernst–Planck equations by finite volumes and asserts that the decay rates agree with the analytic pole equation and its expansion. It also asserts the slow mode's share of the charge at \(\lambda/L=0.1\), and that the slowest rate passes \(D/\lambda^2\) between \(\lambda/L=0.55\) and \(0.60\). Full nonlinear transients are compared with the exponential law, with a finite-voltage circuit and with the mean-diffusivity rule. For 1 mmol/L potassium chloride and electrodes 100 µm apart, the output gives \(\lambda L/D=0.240\) ms, against 46 ns for \(\lambda^2/D\) and 1.25 s for \(L^2/D\). A compact layer of 20 µF/cm², a rough value, lowers the charging time to 0.18 ms.

## Verification by program

```python
# Result under test: a dilute symmetric electrolyte between blocking electrodes
# at x = -L and +L, stepped to -V and +V with V small, charges in the time
#     tau = lambda*L / (D*(1+delta)),   lambda << L and delta*lambda << L,
# and not in lambda^2/D.
# Symbols: lambda = Debye length, D = ion diffusivity, thin = lambda/L,
# delta = compact-layer thickness / lambda (0 = no compact layer).
# Scaled units of the solver: length L, time lambda*L/D, potential kT/e,
# concentration c0.  field = -d(phi)/dx, salt = (c_plus + c_minus)/2,
# rho = (c_plus - c_minus)/2, skew = (D_plus - D_minus)/(D_plus + D_minus).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


class Cell:
    """Finite-volume Poisson-Nernst-Planck equations, field on cell faces."""

    def __init__(self, thin, delta=0.0, skew=0.0, half=160):
        self.thin, self.delta, self.skew, self.half = thin, delta, skew, half
        depth = thin * np.sinh(np.arcsinh(1 / thin) * np.linspace(0, 1, half + 1))
        faces = np.concatenate([-1 + depth, (1 - depth)[::-1][1:]])
        self.width = np.diff(faces)
        self.n = len(self.width)
        gap = np.empty(self.n + 1)
        gap[1:-1] = (self.width[1:] + self.width[:-1]) / 2
        gap[0] = self.width[0] / 2 + thin * delta
        gap[-1] = self.width[-1] / 2 + thin * delta
        self.gap = gap

    def rhs(self, t, y):
        state = y if y.ndim == 2 else y[:, None]
        field, salt = state[:self.n + 1], state[self.n + 1:]
        width, inner = self.width[:, None], self.gap[1:-1, None]
        rho = self.thin**2 * np.diff(field, axis=0) / width
        f = field[1:-1]
        drive_charge = np.diff(rho, axis=0) / inner - f * (salt[1:] + salt[:-1]) / 2
        drive_salt = np.diff(salt, axis=0) / inner - f * (rho[1:] + rho[:-1]) / 2
        flux_charge = np.zeros_like(field)      # zero at both blocking walls
        flux_salt = np.zeros_like(field)
        flux_charge[1:-1] = -self.thin * (drive_charge + self.skew * drive_salt)
        flux_salt[1:-1] = -self.thin * (drive_salt + self.skew * drive_charge)
        # total current is uniform and keeps the applied voltage fixed
        total = (self.gap @ flux_charge) / self.gap.sum()
        d_field = (total - flux_charge) / self.thin**2
        d_salt = -np.diff(flux_salt, axis=0) / width
        return np.concatenate([d_field, d_salt]).reshape(y.shape)

    def jac(self, t, y):
        # the equations are quadratic, so a central difference is exact
        unit = np.eye(len(y))
        return (self.rhs(t, y[:, None] + unit) - self.rhs(t, y[:, None] - unit)) / 2

    def modes(self):
        """Decay rates (units D/(lambda L)) and share of charge in slowest mode."""
        rest = np.concatenate([np.zeros(self.n + 1), np.ones(self.n)])
        matrix = self.jac(0, rest)[:self.n + 1, :self.n + 1]
        values, vectors = np.linalg.eig(matrix)
        assert np.all(np.abs(values.imag) < 1e-6 * (1 + np.abs(values)))
        order = np.argsort(-values.real)
        values, vectors = values[order], vectors[:, order]
        start = np.full(self.n + 1, -2 / self.gap.sum())
        amount = np.linalg.solve(vectors, start.astype(complex))
        charge = amount * (vectors[self.half] - vectors[-1])
        # two zero modes: fixed voltage and fixed net charge
        assert np.all(np.abs(values[:2]) < 1e-5)
        share = -(charge[2] / charge[:2].sum()).real
        return -values.real[2:], share

    def transient(self, volt, times):
        """Charge of one layer in units c0*e*2*L after a step to +-volt."""
        start = np.concatenate([np.full(self.n + 1, -2 * volt / self.gap.sum()),
                                np.ones(self.n)])
        atol = np.concatenate([np.full(self.n + 1, 1e-6), np.full(self.n, 1e-9)])
        run = solve_ivp(self.rhs, (0, times[-1]), start, method="BDF", jac=self.jac,
                        t_eval=times, rtol=1e-6, atol=atol, vectorized=True)
        assert run.success
        return self.thin**2 * (run.y[self.half] - run.y[self.n])


def slow_root(thin, delta):
    """Slow pole S = s*lambda^2/D of the Laplace-transformed solution."""
    def pole(S):
        q = np.sqrt(1 + S) / thin
        return np.tanh(q) + S * q + delta * (1 + S)**1.5
    return brentq(pole, -1 + 1e-5, 0, xtol=1e-15)


def share_formula(thin, delta):
    S = slow_root(thin, delta)
    return -(1 + delta) * (1 + S) * thin / (
        S * (1 + 1.5 * S + 1.5 * delta * thin * (1 + S)))


def circuit_time(volt):
    """Time to 1-1/e of full charge for a resistor and a Gouy-Chapman layer."""
    zeta = 2 * np.arcsinh((1 - np.exp(-1)) * np.sinh(volt / 2))
    return quad(lambda z: np.cosh(z / 2) / (volt - z), 0, zeta)[0]


def time_63(times, charge):
    return np.interp((1 - np.exp(-1)) * charge[-1], charge, times)


# ---------- example: KCl calibration solution in a small conductivity cell -----
temperature = 298.15          # K
permittivity_ratio = 78.0     # water, rough
diffusivity = 2.0e-9          # m2/s, K+ and Cl- nearly equal, rough
concentration = 1.0           # mol/m3 = mmol/L
half_gap = 50e-6              # m
voltage = 5e-3                # V on each electrode
high_voltage = 50e-3          # V, to size the finite-voltage effect
compact_capacitance = 0.20    # F/m2, rough
ion_size = 0.4e-9             # m, rough hydrated size
diffusivity_rise = 0.02       # per K, rough
warming = 5.0                 # K

kT = const.k * temperature
thermal_voltage = kT / const.e
eps = permittivity_ratio * const.epsilon_0
density = concentration * const.N_A
debye = np.sqrt(eps * kT / (2 * density * const.e**2))
thin_ex = debye / half_gap
tau = debye * half_gap / diffusivity
conductivity = 2 * density * const.e**2 * diffusivity / kT
resistance = half_gap / conductivity
capacitance = eps / debye
delta_ex = capacitance / compact_capacitance

print("EXAMPLE INPUTS (rough typical values)")
print(f"temperature {temperature:.2f} K, relative permittivity {permittivity_ratio:.0f}")
print(f"diffusivity {diffusivity*1e4:.1e} cm2/s")
print(f"concentration {concentration:.1f} mmol/L")
print(f"electrode distance 2L {2*half_gap*1e6:.0f} um, L {half_gap*1e6:.0f} um")
print(f"voltage on each electrode +-{voltage*1e3:.0f} mV")
print(f"thermal voltage kT/e {thermal_voltage*1e3:.2f} mV")

# ---------- slow mode: discretized equations against pole and expansion --------
print("SLOW MODE, time in units lambda*L/D")
print("lambda/L   delta  equations  pole eq.  expansion")
for thin, delta in [(0.1, 0.0), (0.03, 0.0), (0.01, 0.0), (thin_ex, 0.0),
                    (0.03, 0.5), (thin_ex, delta_ex)]:
    rates, share = Cell(thin, delta).modes()
    direct = 1 / rates[0]
    pole_time = -thin / slow_root(thin, delta)
    series = (1 + thin * (delta - 0.5)) / (1 + delta)
    print(f"{thin:.3e}  {delta:.3f}  {direct:.5f}    {pole_time:.5f}   {series:.5f}")
    assert abs(direct / pole_time - 1) < 2e-3      # grid error, second order
    assert abs(series / pole_time - 1) < 2 * thin**2 + 1e-9
    assert rates[1] * thin > 0.998                 # all others faster than D/lambda^2

# ---------- fast modes and share of the charge, lambda/L = 0.1 -----------------
thin = 0.1
for delta in (0.0, 0.5):
    rates, share = Cell(thin, delta).modes()
    theta = brentq(lambda a: np.sin(a) - np.cos(a) * (
        a * (1 + thin**2 * a**2) + delta * thin**3 * a**3), np.pi, 1.5 * np.pi)
    even, odd = 1 + (thin * np.pi)**2, 1 + (thin * theta)**2
    assert abs(rates[1] * thin / even - 1) < 1e-3
    assert abs(rates[2] * thin / odd - 1) < 1e-3
    assert abs(share - share_formula(thin, delta)) < 5e-4
    print(f"lambda/L 0.1, delta {delta:.1f}: share of slow mode {share:.5f},"
          f" formula {share_formula(thin, delta):.5f}")
    print(f"  next rates {rates[1]*thin:.4f}, {rates[2]*thin:.4f} D/lambda^2;"
          f" formula {even:.4f}, {odd:.4f}")
small = 0.01
assert abs((share_formula(small, 0.0) - 1) / (3 * small**2 / 8) - 1) < 0.05

# ---------- the slow mode exists only for (lambda/L)^2 < 1/3 -------------------
below = Cell(0.55).modes()[0][0] * 0.55
above = Cell(0.60).modes()[0][0] * 0.60
assert below < 0.99 and above > 1.01
print(f"slowest rate at lambda/L 0.55: {below:.3f} D/lambda^2")
print(f"slowest rate at lambda/L 0.60: {above:.3f} D/lambda^2")

# ---------- full nonlinear transients for the example --------------------------
times = np.unique(np.concatenate([[0.0, thin_ex], np.linspace(0, 20, 4001)]))
low = voltage / thermal_voltage
high = high_voltage / thermal_voltage
charge = Cell(thin_ex, half=80).transient(low, times)
fraction = charge / charge[-1]
deviation = np.max(np.abs(fraction - (1 - np.exp(-times))))
early = fraction[np.searchsorted(times, thin_ex)]
t_low = time_63(times, charge)
assert deviation < 4e-3 and abs(t_low - 1) < 5e-3
assert abs(early / thin_ex - 1) < 0.02             # final charge / initial current
assert abs(charge[-1] / (thin_ex * low) - 1) < 5e-3  # layer capacitance eps/lambda
charge_high = Cell(thin_ex, half=80).transient(high, times)
t_high = time_63(times, charge_high)
assert abs(t_high / circuit_time(high) - 1) < 0.02 and t_high > 1.05
skew = 0.6                                         # diffusivities in ratio 4 to 1
charge_skew = Cell(thin_ex, skew=skew, half=80).transient(low, times)
t_skew = time_63(times, charge_skew)
assert abs(t_skew - 1) < 0.02

print("EXAMPLE RESULTS, no compact layer")
print(f"Debye length {debye*1e9:.2f} nm, lambda/L {thin_ex:.3e}")
print(f"lambda^2/D {debye**2/diffusivity*1e9:.1f} ns")
print(f"lambda*L/D {tau*1e3:.4f} ms")
print(f"L^2/D {half_gap**2/diffusivity:.2f} s")
print(f"conductivity {conductivity*1e4:.0f} uS/cm")
print(f"resistance of half the cell {resistance*1e4:.1f} ohm cm2")
print(f"layer capacitance {capacitance*100:.2f} uF/cm2")
print(f"resistance x capacitance {resistance*capacitance*1e3:.4f} ms")
print(f"initial current {voltage/resistance*0.1:.3f} mA/cm2")
print(f"final layer charge {capacitance*voltage*100:.4f} uC/cm2")
print(f"corner frequency 1/(2 pi tau) {1/(2*np.pi*tau):.0f} Hz")
print("full equations, +-5 mV:")
print(f"  time to 63.2 % of charge {t_low:.4f} lambda*L/D = {t_low*tau*1e3:.4f} ms")
print(f"  largest distance from 1-exp(-t/tau) {deviation:.1e}")
print(f"  charged fraction at t = lambda^2/D {early:.3e}")

# ---------- size of what the simple result leaves out --------------------------
tau_compact = -thin_ex / slow_root(thin_ex, delta_ex) * tau
bjerrum = const.e**2 / (4 * np.pi * eps * kT)
packing = 2 * density * ion_size**3 * np.cosh(low)
leak_current = thermal_voltage / resistance
print("NEGLECTED EFFECTS")
print(f"compact layer {compact_capacitance*100:.0f} uF/cm2 (rough): delta {delta_ex:.3f},"
      f" tau {tau_compact*1e3:.4f} ms")
print(f"+-{high_voltage*1e3:.0f} mV: 63.2 % time {t_high:.3f} lambda*L/D,"
      f" circuit {circuit_time(high):.3f}")
print(f"diffusivities 4:1, same mean: 63.2 % of end-of-run charge after {t_skew:.4f} lambda*L/D")
print(f"ion correlation energy / kT, Bjerrum/(2 lambda) {bjerrum/(2*debye):.3f}")
print(f"volume fraction of ions at wall, size {ion_size*1e9:.1f} nm: {packing:.1e}")
print(f"exchange current where leak resistance = cell: {leak_current*0.1:.2f} mA/cm2")
print(f"bath {warming:.0f} K warmer, D +{diffusivity_rise*100:.0f} %/K (rough):"
      f" tau x {(1+diffusivity_rise)**(-warming):.3f}")
print("finished without a failed check")
```

It prints:

```
EXAMPLE INPUTS (rough typical values)
temperature 298.15 K, relative permittivity 78
diffusivity 2.0e-05 cm2/s
concentration 1.0 mmol/L
electrode distance 2L 100 um, L 50 um
voltage on each electrode +-5 mV
thermal voltage kT/e 25.69 mV
SLOW MODE, time in units lambda*L/D
lambda/L   delta  equations  pole eq.  expansion
1.000e-01  0.000  0.94559    0.94565   0.95000
3.000e-02  0.000  0.98452    0.98465   0.98500
1.000e-02  0.000  0.99476    0.99496   0.99500
1.918e-04  0.000  0.99928    0.99990   0.99990
3.000e-02  0.500  0.66626    0.66632   0.66667
1.918e-04  0.360  0.73488    0.73522   0.73522
lambda/L 0.1, delta 0.0: share of slow mode 1.00501, formula 1.00508
  next rates 1.0987, 1.2053 D/lambda^2; formula 1.0987, 1.2053
lambda/L 0.1, delta 0.5: share of slow mode 1.00743, formula 1.00754
  next rates 1.0987, 1.2054 D/lambda^2; formula 1.0987, 1.2055
slowest rate at lambda/L 0.55: 0.923 D/lambda^2
slowest rate at lambda/L 0.60: 1.067 D/lambda^2
EXAMPLE RESULTS, no compact layer
Debye length 9.59 nm, lambda/L 1.918e-04
lambda^2/D 46.0 ns
lambda*L/D 0.2397 ms
L^2/D 1.25 s
conductivity 150 uS/cm
resistance of half the cell 33.3 ohm cm2
layer capacitance 7.20 uF/cm2
resistance x capacitance 0.2397 ms
initial current 0.150 mA/cm2
final layer charge 0.0360 uC/cm2
corner frequency 1/(2 pi tau) 664 Hz
full equations, +-5 mV:
  time to 63.2 % of charge 0.9998 lambda*L/D = 0.2397 ms
  largest distance from 1-exp(-t/tau) 1.9e-04
  charged fraction at t = lambda^2/D 1.920e-04
NEGLECTED EFFECTS
compact layer 20 uF/cm2 (rough): delta 0.360, tau 0.1763 ms
+-50 mV: 63.2 % time 1.263 lambda*L/D, circuit 1.269
diffusivities 4:1, same mean: 63.2 % of end-of-run charge after 1.0041 lambda*L/D
ion correlation energy / kT, Bjerrum/(2 lambda) 0.037
volume fraction of ions at wall, size 0.4 nm: 7.9e-05
exchange current where leak resistance = cell: 0.77 mA/cm2
bath 5 K warmer, D +2 %/K (rough): tau x 0.906
finished without a failed check
```
